# Sampling error of a threshold standard deviation from simulated dopant configurations: a program that tests the result

```python
# Result under test: for N independent Gaussian thresholds with true standard
# deviation sigma, the sample standard deviation s (divisor N-1) has
#   sd(s)/sigma = sqrt(1-c^2),  c = sqrt(2/(N-1)) Gamma(N/2)/Gamma((N-1)/2),
# close to 1/sqrt(2(N-1)). Excess kurtosis k changes the large-N result to
#   sd(s)/sigma = 0.5 sqrt(2/(N-1) + k/N).
# The example is a MOS transistor with Poisson-distributed acceptors. Its
# one-dimensional model has sigma = q/(A Cox) sqrt(lam/3), where lam is the
# mean number of acceptors in the depletion region of gate area A.
from fractions import Fraction
from itertools import product
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import gammaln
from scipy.stats import chi2, kurtosis, norm

rng = np.random.default_rng(20240)


def mean_ratio(N):
    return math.sqrt(2 / (N - 1)) * math.exp(
        gammaln(N / 2) - gammaln((N - 1) / 2))


def exact_error(N):
    return math.sqrt(1 - mean_ratio(N)**2)


def simple_error(N):
    return 1 / math.sqrt(2 * (N - 1))


def kurtosis_error(N, k):
    return 0.5 * math.sqrt(2 / (N - 1) + k / N)


def probability_within(N, margin):
    n = N - 1
    return (chi2.cdf(n * (1 + margin)**2, n)
            - chi2.cdf(n * (1 - margin)**2, n))


# Exact moments by quadrature of the chi-square density.
N0 = 200
n0 = N0 - 1
mean_quad = quad(lambda x: math.sqrt(x / n0) * chi2.pdf(x, n0),
                 60, 450, points=[150, 199, 250], epsabs=1e-12)[0]
var_quad = quad(lambda x: (math.sqrt(x / n0) - mean_quad)**2
                * chi2.pdf(x, n0), 60, 450,
                points=[150, 199, 250], epsabs=1e-13)[0]
assert abs(mean_quad - mean_ratio(N0)) < 1e-8
assert abs(math.sqrt(var_quad) / exact_error(N0) - 1) < 1e-5
assert abs((1 - mean_quad) * 4 * n0 - 1) < 0.01

# Repeated Gaussian studies; tolerances cover about five standard errors.
s200 = rng.standard_normal((20000, N0)).std(axis=1, ddof=1)
mc200 = s200.std(ddof=1)
assert abs(mc200 / exact_error(N0) - 1) < 0.025
assert abs(s200.var() + s200.mean()**2 - 1) < 0.004
assert abs(np.var(s200**2) * n0 / 2 - 1) < 0.06
mc_inside = np.mean(abs(s200 - 1) < 0.05)
assert abs(mc_inside - probability_within(N0, 0.05)) < 0.017
low_factor = math.sqrt(n0 / chi2.ppf(0.975, n0))
high_factor = math.sqrt(n0 / chi2.ppf(0.025, n0))
coverage = np.mean((s200 * low_factor < 1) & (s200 * high_factor > 1))
assert abs(coverage - 0.95) < 0.008

# Search the exact error for one percent, then simulate that sample size.
target = 0.01
errors = np.array([exact_error(N) for N in range(2, 7001)])
assert np.all(np.diff(errors) < 0)
N1 = 2 + int(np.argmax(errors <= target))
simple_N = 1 + 1 / (2 * target**2)
assert abs(N1 - simple_N) < 0.5
s_large = np.concatenate([
    rng.standard_normal((500, N1)).std(axis=1, ddof=1) for _ in range(8)])
mc_large = s_large.std(ddof=1)
assert abs(mc_large / target - 1) < 0.06
z95 = norm.ppf(0.975)
N95 = math.ceil(1 + z95**2 / (2 * target**2))
assert abs(probability_within(N95, target) - 0.95) < 0.0005

# Variance with kurtosis: exact enumeration of a skewed three-point law.
values = [Fraction(0), Fraction(1), Fraction(3)]
weights = [Fraction(1, 2), Fraction(1, 3), Fraction(1, 6)]
mu = sum(w * v for w, v in zip(weights, values))
m2 = sum(w * (v - mu)**2 for w, v in zip(weights, values))
m4 = sum(w * (v - mu)**4 for w, v in zip(weights, values))
first = second = Fraction(0)
for picks in product(range(3), repeat=4):
    weight = math.prod(weights[i] for i in picks)
    data = [values[i] for i in picks]
    average = sum(data) / 4
    variance = sum((v - average)**2 for v in data) / 3
    first += weight * variance
    second += weight * variance**2
assert first == m2
assert second - first**2 == m2**2 * (
    Fraction(2, 3) + (m4 / m2**2 - 3) / 4)

# Logistic thresholds have excess kurtosis 6/5: a case with a visible effect.
k_log = 1.2
s_log = rng.logistic(size=(20000, N0)).std(axis=1, ddof=1)
mc_log = s_log.std(ddof=1) / (math.pi / math.sqrt(3))
assert abs(mc_log / kurtosis_error(N0, k_log) - 1) < 0.04
assert mc_log > 1.15 * exact_error(N0)
N_log = (2 + k_log) / (4 * target**2)

# Transistor example, SI units inside the calculation.
length = width = 50e-9
t_ox = 2e-9
N_A = 3e24
T = 300.0
n_i = 1e16
gap_eV = 1.12
eps_ox = 3.9 * const.epsilon_0
eps_si = 11.7 * const.epsilon_0
q = const.e
area = length * width


def band_bending(temp):
    kT = const.k * temp / q
    shift = gap_eV * q / (2 * const.k) * (1 / T - 1 / temp)
    intrinsic = n_i * (temp / T)**1.5 * math.exp(shift)
    return 2 * kT * math.log(N_A / intrinsic)


def depletion_depth(temp):
    return math.sqrt(2 * eps_si * band_bending(temp) / (q * N_A))


depth = depletion_depth(T)
lam = N_A * area * depth
step_mV = 1e3 * q * t_ox / (area * eps_ox)
sigma_mV = step_mV * math.sqrt(lam / 3)


def depletion_counts(mean_count, devices):
    """Ionized acceptors at fixed band bending, from random depths.

    Depth is in units of the mean depletion depth. The last acceptor is
    counted fractionally so that the first charge moment is met exactly.
    """
    columns = int(mean_count + 8 * math.sqrt(mean_count))
    moment = mean_count / 2
    parts = []
    for _ in range(devices // 20000):
        x = rng.exponential(1 / mean_count, (20000, columns))
        np.cumsum(x, axis=1, out=x)
        total = np.cumsum(x, axis=1)
        assert np.all(total[:, -1] > moment)
        full = np.sum(total < moment, axis=1)
        assert full.min() > 0
        row = np.arange(20000)
        rest = moment - total[row, full - 1]
        parts.append(full + rest / x[row, full])
    return np.concatenate(parts)


devices = 400000
counts = depletion_counts(lam, devices)
thresholds = step_mV * counts
sim_sigma = thresholds.std(ddof=1)
sim_kurt = kurtosis(thresholds)
kurt_se = math.sqrt(24 / devices)
study_s = thresholds.reshape(-1, N0).std(axis=1, ddof=1)
study_error = study_s.std(ddof=1) / sim_sigma
assert abs(sim_sigma / sigma_mV - 1) < 0.02
assert abs(sim_kurt) < 0.1
assert abs(study_error / exact_error(N0) - 1) < 0.08
half_counts = depletion_counts(lam / 2, devices)
half_kurt = kurtosis(half_counts)
assert abs(half_kurt) < 0.2

# Sizes of neglected effects.
centroid = 1e-9
quantum_change = centroid * eps_ox / eps_si / t_ox
hot_change = math.sqrt(depletion_depth(400) / depth) - 1
field = q * N_A * depth / eps_ox / 1e8
assert field < 10

print("SAMPLING ERROR")
print(f"Configurations in first study: {N0}")
print(f"Mean of s / sigma: {mean_ratio(N0):.6f}")
print(f"Bias of s: {100*(mean_ratio(N0)-1):.3f} %")
print(f"Exact relative error: {100*exact_error(N0):.3f} %")
print(f"Simple relative error: {100*simple_error(N0):.3f} %")
print(f"Gaussian simulation: {100*mc200:.3f} %")
print(f"95% interval for sigma, lower / s: {low_factor:.4f}")
print(f"95% interval for sigma, upper / s: {high_factor:.4f}")
print(f"Simulated interval coverage: {100*coverage:.2f} %")
print(f"Configurations for 1% standard error: {N1}")
print(f"Exact error at N={N1-1}: {100*exact_error(N1-1):.6f} %")
print(f"Exact error at N={N1}: {100*exact_error(N1):.6f} %")
print(f"Simulation at N={N1}: {100*mc_large:.3f} %")
print(f"Cost ratio to first study: {N1/N0:.2f}")
p1 = probability_within(N1, target)
print(f"Chance within 1% at N={N1}: {100*p1:.2f} %")
print(f"Normal factor for 95%: {z95:.4f}")
print(f"Configurations for 95% within 1%: {N95}")
p95 = probability_within(N95, target)
print(f"Chance within 1% at N={N95}: {100*p95:.3f} %")
print("TRANSISTOR (rough typical inputs)")
print(f"Length and width: {length*1e9:.0f} nm each")
print(f"Oxide thickness: {t_ox*1e9:.1f} nm")
print(f"Acceptor density: {N_A/1e6:.1e} cm^-3")
print(f"Temperature: {T:.0f} K")
print(f"Intrinsic density, rough: {n_i/1e6:.1e} cm^-3")
print(f"Relative permittivity, oxide: {eps_ox/const.epsilon_0:.1f}")
print(f"Relative permittivity, Si: {eps_si/const.epsilon_0:.1f}")
print(f"Band bending at threshold: {band_bending(T):.4f} V")
print(f"Depletion depth: {depth*1e9:.2f} nm")
print(f"Mean acceptor count: {lam:.1f}")
print(f"Shift from one surface acceptor: {step_mV:.3f} mV")
print(f"Threshold sigma, formula: {sigma_mV:.2f} mV")
print(f"Threshold sigma, simulation: {sim_sigma:.2f} mV")
print(f"Error of s at N={N0}: {sigma_mV*exact_error(N0):.3f} mV")
print(f"Error of s at N={N1}: {sigma_mV*exact_error(N1):.3f} mV")
print(f"If s equals sigma, lower limit: {sigma_mV*low_factor:.2f} mV")
print(f"If s equals sigma, upper limit: {sigma_mV*high_factor:.2f} mV")
print(f"Simulated devices: {devices}")
print(f"Error among studies of {N0}: {100*study_error:.2f} %")
print("NEGLECTED EFFECTS")
print(f"Excess kurtosis, simulation: {sim_kurt:.3f}")
print(f"Standard error of kurtosis: {kurt_se:.3f}")
print(f"Kurtosis with half the acceptors: {half_kurt:.3f}")
print(f"Logistic test, excess kurtosis: {k_log:.1f}")
print(f"Logistic error, formula: {100*kurtosis_error(N0,k_log):.2f} %")
print(f"Logistic error, simulation: {100*mc_log:.2f} %")
print(f"Logistic configurations for 1%: about {N_log:.0f}")
print(f"Inversion centroid, rough: {centroid*1e9:.1f} nm")
print(f"Sigma change from centroid, as added oxide only: {100*quantum_change:+.1f} %")
print(f"Sigma change at 400 K, gap held constant: {100*hot_change:+.1f} %")
print(f"Depletion depth / channel length: {depth/length:.2f}")
print(f"Oxide field at threshold: {field:.2f} MV/cm")
print("every check passed")
```

It prints:

```
SAMPLING ERROR
Configurations in first study: 200
Mean of s / sigma: 0.998745
Bias of s: -0.126 %
Exact relative error: 5.009 %
Simple relative error: 5.013 %
Gaussian simulation: 5.009 %
95% interval for sigma, lower / s: 0.9107
95% interval for sigma, upper / s: 1.1089
Simulated interval coverage: 95.07 %
Configurations for 1% standard error: 5001
Exact error at N=5000: 1.000075 %
Exact error at N=5001: 0.999975 %
Simulation at N=5001: 1.003 %
Cost ratio to first study: 25.00
Chance within 1% at N=5001: 68.27 %
Normal factor for 95%: 1.9600
Configurations for 95% within 1%: 19209
Chance within 1% at N=19209: 95.001 %
TRANSISTOR (rough typical inputs)
Length and width: 50 nm each
Oxide thickness: 2.0 nm
Acceptor density: 3.0e+18 cm^-3
Temperature: 300 K
Intrinsic density, rough: 1.0e+10 cm^-3
Relative permittivity, oxide: 3.9
Relative permittivity, Si: 11.7
Band bending at threshold: 1.0092 V
Depletion depth: 20.86 nm
Mean acceptor count: 156.4
Shift from one surface acceptor: 3.712 mV
Threshold sigma, formula: 26.80 mV
Threshold sigma, simulation: 26.80 mV
Error of s at N=200: 1.343 mV
Error of s at N=5001: 0.268 mV
If s equals sigma, lower limit: 24.41 mV
If s equals sigma, upper limit: 29.72 mV
Simulated devices: 400000
Error among studies of 200: 4.96 %
NEGLECTED EFFECTS
Excess kurtosis, simulation: 0.014
Standard error of kurtosis: 0.008
Kurtosis with half the acceptors: 0.014
Logistic test, excess kurtosis: 1.2
Logistic error, formula: 6.33 %
Logistic error, simulation: 6.24 %
Logistic configurations for 1%: about 8000
Inversion centroid, rough: 1.0 nm
Sigma change from centroid, as added oxide only: +16.7 %
Sigma change at 400 K, gap held constant: -1.7 %
Depletion depth / channel length: 0.42
Oxide field at threshold: 2.90 MV/cm
every check passed
```
